# Why a Schottky Barrier Is Not Simply Work Function Minus Affinity: a numerical check

```python
# Result under test: an n-type Schottky barrier with an interface dipole,
#   barrier = phi_m - chi - step,
#   step = delta * (gap-state charge + depletion charge) / eps_i,
# and its closed solution for a constant density of gap states.
# Symbols (energies in eV, potentials in V, so their numbers coincide):
#   phi_m  metal work function         chi    electron affinity
#   phi_0  depth of the neutrality level of the gap states below E_C
#   phi_n  E_C - E_F in the bulk       D      gap states per cm^2 and eV
#   delta  layer thickness in m        eps_i, eps_s  permittivities in F/m
#   Nd, NC donor density and effective conduction-band density in cm^-3
# The independent side is a finite-volume Poisson solution with mobile
# electrons and an explicit Fermi-Dirac sum over the gap states.
import numpy as np
from scipy.constants import e as q, k as k_boltz, epsilon_0
from scipy.linalg import solve_banded
from scipy.special import expit

T = 300.0
kT = k_boltz * T / q
GAP, CHI, PHI_0 = 3.4, 3.8, 1.0
EPS_I, EPS_S = 2.0 * epsilon_0, 10.0 * epsilon_0
D_REF, ND_REF, NC, DELTA_REF = 4e13, 1e17, 2e18, 0.5e-9
PHI_M_REF = 5.4


def coefficients(D, Nd, delta):
    """Gap-state strength a, depletion strength b, bulk depth phi_n."""
    a = q * D * 1e4 * delta / EPS_I
    b = delta * np.sqrt(2 * EPS_S * q * Nd * 1e6) / EPS_I
    return a, b, kT * np.log(NC / Nd)


def closed_form(phi_m, D=D_REF, Nd=ND_REF, delta=DELTA_REF):
    """Barrier, barrier without depletion charge, and slope with phi_m."""
    a, b, phi_n = coefficients(D, Nd, delta)
    S = 1 / (1 + a)
    linear = S * (phi_m - CHI) + (1 - S) * PHI_0
    y = -S * b / 2 + np.sqrt((S * b / 2)**2 + linear - phi_n - kT)
    return phi_n + kT + y**2, linear, 1 / (1 + a + b / (2 * y))


def gap_state_charge(barrier, D):
    """Sheet charge in C/m^2 from explicit occupations in the gap."""
    count = 3400
    dE = GAP / count
    energy = (np.arange(count) + 0.5) * dE      # from the valence-band top
    fermi = GAP - barrier
    filled = np.sum(expit((fermi - energy) / kT)) * dE
    return q * D * 1e4 * ((GAP - PHI_0) - filled)


def poisson(phi_m, D=D_REF, Nd=ND_REF, delta=DELTA_REF):
    """Barrier, gap-state charge and depletion charge (C/m^2)."""
    phi_n = kT * np.log(NC / Nd)
    rho = q * Nd * 1e6
    length = np.sqrt(4 * EPS_S / rho) + 20 * np.sqrt(EPS_S * kT / rho)
    n_layer, n_semi = 4, 3000
    steps = np.concatenate([np.full(n_layer, delta / n_layer),
                            np.full(n_semi, length / n_semi)])
    eps = np.concatenate([np.full(n_layer, EPS_I), np.full(n_semi, EPS_S)])
    coupling = eps / steps
    volume = np.zeros(len(steps) + 1)
    volume[n_layer:-1] += steps[n_layer:] / 2
    volume[n_layer + 1:] += steps[n_layer:] / 2
    # w = vacuum level - E_F - chi; in the semiconductor w = E_C - E_F
    w = np.full(len(steps) + 1, phi_n)
    w[0] = phi_m - CHI
    converged = False
    for _ in range(300):
        electrons = np.exp(-(w - phi_n) / kT)
        charge = rho * volume * (1 - electrons)
        slope = rho * volume * electrons / kT
        charge[n_layer] += gap_state_charge(w[n_layer], D)
        slope[n_layer] += q * D * 1e4
        flux = coupling * np.diff(w)
        residual = flux[:-1] - flux[1:] + charge[1:-1]
        bands = np.zeros((3, len(residual)))
        bands[0, 1:] = -coupling[1:-1]
        bands[1] = coupling[:-1] + coupling[1:] + slope[1:-1]
        bands[2, :-1] = -coupling[1:-1]
        change = solve_banded((1, 1), bands, -residual)
        w[1:-1] += change
        if np.max(np.abs(change)) < 1e-9:
            converged = True
            break
    assert converged
    depletion = np.sum(rho * volume * (1 - np.exp(-(w - phi_n) / kT)))
    return w[n_layer], gap_state_charge(w[n_layer], D), depletion


a, b, phi_n = coefficients(D_REF, ND_REF, DELTA_REF)
S = 1 / (1 + a)
print(f"temperature {T:.0f} K, kT = {kT:.5f} eV")
print(f"gap {GAP} eV, affinity {CHI} eV, neutrality depth {PHI_0} eV")
print(f"D = {D_REF:.1e} cm^-2 eV^-1, layer {DELTA_REF*1e9:.2f} nm")
print(f"relative permittivities: layer {EPS_I/epsilon_0:.1f}, "
      f"semiconductor {EPS_S/epsilon_0:.1f}")
print(f"Nd = {ND_REF:.1e} cm^-3, Nc = {NC:.1e} cm^-3")
print(f"bulk E_C - E_F = {phi_n:.4f} eV")
print(f"a = {a:.4f} (no unit), S = {S:.4f} (no unit)")
print(f"b = {b:.5f} V^(1/2)")

# Main metal: barrier and both charges
simple = PHI_M_REF - CHI
barrier, linear, slope = closed_form(PHI_M_REF)
num_barrier, num_sigma, num_depl = poisson(PHI_M_REF)
sigma = q * D_REF * 1e4 * (barrier - PHI_0)
depl = np.sqrt(2 * EPS_S * q * ND_REF * 1e6 * (barrier - phi_n - kT))
assert abs(barrier - num_barrier) < 1e-5
assert abs(sigma / num_sigma - 1) < 2e-4
assert abs(depl / num_depl - 1) < 2e-4
step_gap = DELTA_REF * sigma / EPS_I
step_depl = DELTA_REF * depl / EPS_I
assert abs(simple - num_barrier - step_gap - step_depl) < 5e-5
print(f"MAIN METAL: work function {PHI_M_REF} eV")
print(f"work function minus affinity = {simple:.4f} eV")
print(f"barrier without depletion charge = {linear:.4f} eV")
print(f"barrier, full formula = {barrier:.4f} eV")
print(f"barrier, Poisson solution = {num_barrier:.4f} eV")
print(f"departure from simple rule = {barrier - simple:.4f} eV")
print(f"departure without depletion charge = {linear - simple:.4f} eV")
print(f"gap-state charge / e = {sigma/q*1e-4:.3e} cm^-2")
print(f"depletion charge / e = {depl/q*1e-4:.3e} cm^-2")
print(f"step from gap-state charge = {step_gap:.4f} eV")
print(f"step from depletion charge = {step_depl:.4f} eV")
print(f"total step = {step_gap + step_depl:.4f} eV")
print(f"step if charge is not readjusted = {a*(simple-PHI_0):.4f} eV")

# Effect of adding the states, with everything else fixed
bare = closed_form(PHI_M_REF, D=0.0)[0]
num_bare = poisson(PHI_M_REF, D=0.0)[0]
assert abs(bare - num_bare) < 1e-5
assert num_barrier < num_bare - 0.1
print(f"barrier with no gap states = {bare:.4f} eV")
print(f"change on adding gap states = {barrier - bare:.4f} eV")

# Sensitivity to the metal, from finite differences of the Poisson solution
h = 0.01
num_slope = (poisson(PHI_M_REF + h)[0] - poisson(PHI_M_REF - h)[0]) / (2*h)
assert abs(num_slope - slope) < 1e-5
assert num_slope < S
print(f"barrier slope with work function: formula {slope:.4f}, "
      f"Poisson {num_slope:.4f}")

print("METALS: work function, simple rule, barrier, departure (eV); "
      "gap charge/e (cm^-2)")
departures = []
for phi_m in (4.4, 4.8, 5.4):
    value = closed_form(phi_m)[0]
    num_value, num_charge, _ = poisson(phi_m)
    assert abs(value - num_value) < 1e-5
    departures.append(num_value - (phi_m - CHI))
    print(f"  {phi_m:.1f}  {phi_m-CHI:.4f}  {value:.4f}  "
          f"{value-phi_m+CHI:+.4f}  {num_charge/q*1e-4:+.3e}")
assert departures[0] > 0 > departures[2]
assert abs(departures[1]) < 0.05

# The one metal for which the charges cancel and the simple rule holds
room = PHI_0 - phi_n - kT
y_zero = (-b + np.sqrt(b**2 + 4 * a**2 * room)) / (2 * a)
phi_m_zero = CHI + phi_n + kT + y_zero**2
num_zero, sigma_zero, depl_zero = poisson(phi_m_zero)
assert abs(num_zero - (phi_m_zero - CHI)) < 1e-5
assert sigma_zero < 0 < depl_zero
print(f"work function with zero total step = {phi_m_zero:.4f} eV")
print(f"  barrier there = {num_zero:.4f} eV")
print(f"  gap charge/e {sigma_zero/q*1e-4:+.3e}, "
      f"depletion charge/e {depl_zero/q*1e-4:+.3e} cm^-2")

print("STATE DENSITY (main metal): D (cm^-2 eV^-1), S, barrier (eV)")
sweep = []
for D in (0.0, 1e12, 1e13, 4e13, 1e14, 1e16):
    value = closed_form(PHI_M_REF, D=D)[0]
    num_value = poisson(PHI_M_REF, D=D)[0]
    assert abs(value - num_value) < 1e-5
    sweep.append(num_value)
    S_here = 1 / (1 + coefficients(D, ND_REF, DELTA_REF)[0])
    print(f"  {D:.1e}  {S_here:.4f}  {value:.4f}")
assert np.all(np.diff(sweep) < 0)
assert abs(sweep[-1] - PHI_0) < 0.005

# For gap states confined to a sheet, as here, the step vanishes with the
# layer thickness; states that extend into the semiconductor keep a step
thin = 1e-12
num_thin = poisson(PHI_M_REF, delta=thin)[0]
assert abs(num_thin - closed_form(PHI_M_REF, delta=thin)[0]) < 1e-5
assert abs(num_thin - simple) < 0.005
print(f"barrier for layer of {thin*1e9:.3f} nm = {num_thin:.4f} eV")

# Low doping: the formula without depletion charge becomes accurate
low = 1e15
num_low = poisson(PHI_M_REF, Nd=low)[0]
assert abs(num_low - closed_form(PHI_M_REF, Nd=low)[0]) < 1e-5
assert abs(num_low - linear) < 0.003
assert abs(num_low - linear) < abs(num_barrier - linear) / 5
print(f"barrier at Nd = {low:.1e} cm^-3: {num_low:.4f} eV")
print("success")
```

Output:

```
temperature 300 K, kT = 0.02585 eV
gap 3.4 eV, affinity 3.8 eV, neutrality depth 1.0 eV
D = 4.0e+13 cm^-2 eV^-1, layer 0.50 nm
relative permittivities: layer 2.0, semiconductor 10.0
Nd = 1.0e+17 cm^-3, Nc = 2.0e+18 cm^-3
bulk E_C - E_F = 0.0774 eV
a = 1.8095 (no unit), S = 0.3559 (no unit)
b = 0.04756 V^(1/2)
MAIN METAL: work function 5.4 eV
work function minus affinity = 1.6000 eV
barrier without depletion charge = 1.2136 eV
barrier, full formula = 1.1959 eV
barrier, Poisson solution = 1.1959 eV
departure from simple rule = -0.4041 eV
departure without depletion charge = -0.3864 eV
gap-state charge / e = 7.835e+12 cm^-2
depletion charge / e = 1.099e+12 cm^-2
step from gap-state charge = 0.3544 eV
step from depletion charge = 0.0497 eV
total step = 0.4041 eV
step if charge is not readjusted = 1.0857 eV
barrier with no gap states = 1.5429 eV
change on adding gap states = -0.3471 eV
barrier slope with work function: formula 0.3531, Poisson 0.3531
METALS: work function, simple rule, barrier, departure (eV); gap charge/e (cm^-2)
  4.4  0.6000  0.8431  +0.2431  -6.277e+12
  4.8  1.0000  0.9841  -0.0159  -6.355e+11
  5.4  1.6000  1.1959  -0.4041  +7.835e+12
work function with zero total step = 4.7755 eV
  barrier there = 0.9755 eV
  gap charge/e -9.818e+11, depletion charge/e +9.818e+11 cm^-2
STATE DENSITY (main metal): D (cm^-2 eV^-1), S, barrier (eV)
  0.0e+00  1.0000  1.5429
  1.0e+12  0.9567  1.5199
  1.0e+13  0.6885  1.3762
  4.0e+13  0.3559  1.1959
  1.0e+14  0.1810  1.1000
  1.0e+16  0.0022  1.0012
barrier for layer of 0.001 nm = 1.5977 eV
barrier at Nd = 1.0e+15 cm^-3: 1.2119 eV
success
```
